# The Mott-Schottky relation with its thermal correction, and its use on data: verification in Python

```python
"""Mott-Schottky relation of an n-type semiconductor electrode.

Result under test (SI, capacitance C per area, depletion):
    1/C^2 = 2/(e eps N) * (V - V_fb - kT/e)
N: donor density, eps: permittivity, V: electrode potential,
V_fb: flat-band potential. The full formula, valid down to flat band, is
    1/C^2 = 2/(e eps N) * (U - t + t exp(-U/t)) / (1 - exp(-U/t))^2
with band bending U and t = kT/e.
Scaled variables: y = U/t, length in Debye lengths L_D, charge in e N L_D,
capacitance in eps/L_D. Reference data come from a finite-difference
solution of Poisson's equation y'' = rho(y), without its first integral.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

# ---------- Poisson solver in scaled variables ----------
GRID = np.linspace(0.0, 30.0, 3001)
STEP = GRID[1] - GRID[0]


def boltzmann(y):
    """Net charge density over N, and its derivative."""
    electrons = np.exp(-y)
    return 1.0 - electrons, electrons


def surface_charge(bending, density=boltzmann):
    """Solve y'' = rho(y), y(0) = bending, y(far) = 0; integrate rho."""
    if bending > 0.5:
        width = np.sqrt(2.0 * bending)
        y = bending * np.clip(1.0 - GRID / width, 0.0, None) ** 2
    else:
        y = bending * np.exp(-GRID)
    y[0], y[-1] = bending, 0.0
    bands = np.full((3, len(GRID) - 2), 1.0 / STEP**2)
    for _ in range(60):
        rho, slope = density(y[1:-1])
        residual = (y[2:] - 2.0 * y[1:-1] + y[:-2]) / STEP**2 - rho
        bands[1] = -2.0 / STEP**2 - slope
        change = solve_banded((1, 1), bands, -residual)
        y[1:-1] += change
        if np.max(np.abs(change)) < 1e-8:
            break
    else:
        raise RuntimeError("Poisson solver did not converge")
    rho = density(y)[0]
    return STEP * (rho.sum() - 0.5 * (rho[0] + rho[-1]))


def scaled_capacitance(bending, density=boltzmann, d=0.02):
    return (surface_charge(bending + d, density)
            - surface_charge(bending - d, density)) / (2.0 * d)


# ---------- charge law, full formula and limits ----------
print("Scaled test: y=U/(kT/e); line is y-1")
for y in (0.5, 1.0, 2.0, 4.0, 8.0, 30.0):
    bracket = y - 1.0 + np.exp(-y)
    numeric = 0.5 / scaled_capacitance(y) ** 2
    formula = bracket / (1.0 - np.exp(-y)) ** 2
    assert abs(surface_charge(y) ** 2 / (2.0 * bracket) - 1.0) < 1e-4
    assert abs(numeric / formula - 1.0) < 1e-4
    print(f" y={y:4.1f} Poisson {numeric:.4f} line {y - 1:.4f}")

flat_capacitance = scaled_capacitance(0.0)
assert abs(flat_capacitance - 1.0) < 1e-4
print(f"Flat-band C / (eps/L_D): {flat_capacitance:.5f}")
excess = 0.5 / scaled_capacitance(6.0) ** 2 - 5.0
leading = 11.0 * np.exp(-6.0)
assert abs(excess / leading - 1.0) < 0.02
print(f"Excess over line, y=6: {excess:.5f}, leading term {leading:.5f}")


# ---------- origin of the offset: other charge models ----------
def fermi_series(z, order):
    """Fermi-Dirac integral as a series in the fugacity z < 1."""
    return sum((-1) ** (k + 1) * z**k / k**order for k in range(1, 61))


FUGACITY = 0.5
NEUTRAL_RATIO = 0.8  # neutral over ionized donors in the bulk


def degenerate(y):
    z = FUGACITY * np.exp(-y)
    bulk = fermi_series(FUGACITY, 1.5)
    return 1.0 - fermi_series(z, 1.5) / bulk, fermi_series(z, 0.5) / bulk


def partly_ionized(y):
    b = np.exp(-y)
    a = NEUTRAL_RATIO
    rho = 1.0 / (1.0 + a * b) - b / (1.0 + a)
    return rho, a * b / (1.0 + a * b) ** 2 + b / (1.0 + a)


def ionization_offset(a):
    return np.log(1.0 + a) + 1.0 / (1.0 + a)


pressure_offset = fermi_series(FUGACITY, 2.5) / fermi_series(FUGACITY, 1.5)
weak_offset = 1.0 + fermi_series(FUGACITY, 1.5) / 2**2.5
assert abs(weak_offset - pressure_offset) < 3e-3
cases = (("Boltzmann", boltzmann, 1.0),
         ("degenerate", degenerate, pressure_offset),
         ("part-ionized", partly_ionized, ionization_offset(NEUTRAL_RATIO)))
for name, density, expected in cases:
    for y in (20.0, 26.0):
        found = y - 0.5 / scaled_capacitance(y, density) ** 2
        assert abs(found - expected) < 2e-3
    print(f"Offset/kT {name}: Poisson {found:.4f}, formula {expected:.4f}")

# ---------- constant Helmholtz capacitance in series, strong case ----------
helmholtz_scaled = 0.5
for y in (15.0, 25.0):
    q_low, q_mid, q_high = [surface_charge(y + d) for d in (-0.02, 0, 0.02)]
    voltage_change = 0.04 + (q_high - q_low) / helmholtz_scaled
    total = (q_high - q_low) / voltage_change
    voltage = y + q_mid / helmholtz_scaled
    expected = 2.0 * (voltage - 1.0) + helmholtz_scaled**-2
    assert abs(total**-2 / expected - 1.0) < 1e-4

# ---------- example: rough parameters of an n-type ZnO electrode ----------
e, kB, hbar = const.e, const.k, const.hbar
TEMPERATURE = 298.15
EPS_R = 9.0
DONORS = 1e17 * 1e6          # m^-3
C_HELMHOLTZ = 0.20           # F/m^2
V_FLAT = -0.40               # V against the reference electrode
NOISE = 0.005                # relative noise of C
eps = EPS_R * const.epsilon_0
v_thermal = kB * TEMPERATURE / e
debye = np.sqrt(eps * v_thermal / (e * DONORS))
TO_UF = 100.0                # F/m^2 to uF/cm^2


def electrode_charge(potential):
    """Charge per area, Helmholtz drop found self-consistently."""
    bending = potential - V_FLAT
    for _ in range(5):
        charge = e * DONORS * debye * surface_charge(bending / v_thermal)
        bending = potential - V_FLAT - charge / C_HELMHOLTZ
    return charge


potentials = np.linspace(-0.20, 0.80, 21)
dv = 0.002
clean = np.array([(electrode_charge(v + dv) - electrode_charge(v - dv))
                  / (2.0 * dv) for v in potentials])


def fit_line(capacitance, permittivity=eps):
    """Weighted line through 1/C^2; returns donors, intercept, slope."""
    slope, constant = np.polyfit(potentials, capacitance**-2, 1,
                                 w=capacitance**2)
    return 2.0 / (e * permittivity * slope), -constant / slope, slope


def flat_band(donors, intercept):
    return intercept - v_thermal + e * eps * donors / (2 * C_HELMHOLTZ**2)


n_clean, v0_clean, slope_clean = fit_line(clean)
vfb_clean = flat_band(n_clean, v0_clean)
assert abs(n_clean / DONORS - 1.0) < 1e-3
assert abs(vfb_clean - V_FLAT) < 3e-4

bohr = const.physical_constants["Bohr radius"][0]
hartree_volt = const.physical_constants["Hartree energy in eV"][0]
slope_atomic = 8.0 * np.pi / (EPS_R * DONORS * bohr**3)
unit_capacitance = e / (hartree_volt * bohr**2)
slope_converted = slope_atomic / (unit_capacitance**2 * hartree_volt)
assert abs(slope_clean / slope_converted - 1.0) < 1e-3

rng = np.random.default_rng(12)
noisy = clean * (1.0 + NOISE * rng.standard_normal(len(clean)))
n_fit, v0_fit, slope_fit = fit_line(noisy)
vfb_fit = flat_band(n_fit, v0_fit)
trials = []
for _ in range(3000):
    sample = clean * (1.0 + NOISE * rng.standard_normal(len(clean)))
    n_trial, v0_trial, _ = fit_line(sample)
    trials.append((n_trial, flat_band(n_trial, v0_trial), v0_trial))
trials = np.array(trials)
n_mean, vfb_mean, v0_mean = trials.mean(axis=0)
n_sigma, vfb_sigma, _ = trials.std(axis=0)
assert abs(n_fit - DONORS) < 4.0 * n_sigma
assert abs(vfb_fit - V_FLAT) < 4.0 * vfb_sigma
assert abs(vfb_mean - V_FLAT) < 5e-4
assert v0_mean - V_FLAT > 5.0 * vfb_sigma

print(f"Inputs: T {TEMPERATURE} K, eps_r {EPS_R}, N {DONORS*1e-6:.2e} cm^-3")
print(f" C_H {C_HELMHOLTZ*TO_UF:.1f} uF/cm2, V_fb {V_FLAT:.3f} V")
print(f" noise of C {NOISE*100:.1f} %, points {len(potentials)}")
print(f"kT/e {v_thermal*1e3:.2f} mV; Debye length {debye*1e9:.2f} nm")
print("Noisy data: V (V), C (uF/cm2), 1/C^2 (cm4/uF2)")
for i in (0, 5, 10, 15, 20):
    c = noisy[i] * TO_UF
    print(f" {potentials[i]:6.2f}  {c:.5f}  {c**-2:.2f}")
print(f"Fitted slope {slope_fit/TO_UF**2:.2f} cm4/(uF2 V)")
print(f"Slope from atomic units {slope_converted/TO_UF**2:.2f} cm4/(uF2 V)")
print(f"Fitted intercept {v0_fit:.4f} V")
print(f"Fitted N {n_fit*1e-6:.4e} +- {n_sigma*1e-6:.1e} cm^-3")
print(f"Fitted V_fb {vfb_fit:.4f} +- {vfb_sigma:.4f} V")
print(f"Noise-free fit: N {n_clean*1e-6:.4e} cm^-3, V_fb {vfb_clean:.5f} V")
print(f"Mean error without kT/e term {(v0_mean-V_FLAT)*1e3:.1f} mV")
shift_helmholtz = e * eps * DONORS / (2.0 * C_HELMHOLTZ**2)
print(f"Helmholtz shift of intercept {-shift_helmholtz*1e3:.4f} mV")

# ---------- size of neglected effects, rough ZnO parameters ----------
MASS_E, MASS_H, GAP, DONOR_DEPTH = 0.28, 0.6, 3.3, 0.05


def band_density(mass):
    return 2.0 * (mass * const.m_e * kB * TEMPERATURE
                  / (2.0 * np.pi * hbar**2)) ** 1.5


n_c, n_v = band_density(MASS_E), band_density(MASS_H)
print(f"Rough: masses {MASS_E}, {MASS_H} m_e; gap {GAP} eV")
print(f" donor depth {DONOR_DEPTH} eV; N_c {n_c*1e-6:.2e} cm^-3")
print(f"Degeneracy shift {v_thermal*DONORS/n_c/2**2.5*1e3:.3f} mV")
mass_action = 2.0 * DONORS / n_c * np.exp(DONOR_DEPTH / v_thermal)
neutral = 0.5 * (np.sqrt(1.0 + 4.0 * mass_action) - 1.0)
shift_ion = v_thermal * (ionization_offset(neutral) - 1.0)
print(f"Ionized donors in bulk {100/(1+neutral):.1f} %")
print(f"Incomplete-ionization shift, donors following signal {shift_ion*1e3:.2f} mV")

charge_max = electrode_charge(potentials[-1])
bending_max = potentials[-1] - V_FLAT - charge_max / C_HELMHOLTZ
holes = n_c * n_v / DONORS**2 * np.exp((bending_max - GAP) / v_thermal)
print(f"Largest bending {bending_max:.3f} V")
print(f"Equilibrium surface holes / N {holes:.1e}")
print(f"Largest surface field {charge_max/eps*1e-8:.3f} MV/cm")
c_sc = 1.0 / (1.0 / clean - 1.0 / C_HELMHOLTZ)
print(f"Width eps/C_sc: {eps/c_sc[0]*1e9:.1f} to {eps/c_sc[-1]*1e9:.1f} nm")

bending_min = (potentials[0] - V_FLAT
               - electrode_charge(potentials[0]) / C_HELMHOLTZ)
barrier_width = np.sqrt(2.0 * eps * bending_min / (e * DONORS))
momentum = np.sqrt(2.0 * MASS_E * const.m_e * e * bending_min)
area = quad(lambda s: np.sqrt((1.0 - s) ** 2), 0.0, 1.0)[0]
exponent = 2.0 * momentum * barrier_width * area / hbar
tunnel_energy = 0.5 * hbar * np.sqrt(DONORS / (MASS_E * const.m_e * eps))
assert abs(exponent * tunnel_energy / bending_min - 1.0) < 1e-6
print(f"Tunnelling exponent, parabolic barrier, lowest bending {exponent:.1f}")

spacing = DONORS ** (-1.0 / 3.0)
granular = e / (4.0 * np.pi * eps * spacing)
print(f"Donor spacing (cube root of volume per donor) {spacing*1e9:.1f} nm")
print(f"Coulomb energy at that spacing {granular*1e3:.1f} meV")

for states in (1e10, 1e11):   # per cm^2 and eV, all following the signal
    # At the higher density the plot is curved: N and V_fb depend on the range.
    c_states = e * states * 1e4
    measured = 1.0 / (1.0 / (c_sc + c_states) + 1.0 / C_HELMHOLTZ)
    n_bad, v0_bad, _ = fit_line(measured)
    vfb_bad = flat_band(n_bad, v0_bad)
    assert n_bad > n_clean and vfb_bad < vfb_clean
    print(f"Surface states {states:.0e} /(cm2 eV):")
    print(f" fit over this range: N {n_bad*1e-6:.3e} cm^-3, V_fb {vfb_bad:.3f} V")
n_area = fit_line(1.1 * clean)[0]
n_eps = fit_line(clean, 1.1 * eps)[0]
print(f"C too large by 10 % (area): N error {100*(n_area/n_clean-1):.1f} %")
print(f"eps_r too large by 10 %: N error {100*(n_eps/n_clean-1):.1f} %")

print("no test failed")
```

Running it gives:

```
Scaled test: y=U/(kT/e); line is y-1
 y= 0.5 Poisson 0.6881 line -0.5000
 y= 1.0 Poisson 0.9207 line 0.0000
 y= 2.0 Poisson 1.5185 line 1.0000
 y= 4.0 Poisson 3.1320 line 3.0000
 y= 8.0 Poisson 7.0050 line 7.0000
 y=30.0 Poisson 29.0000 line 29.0000
Flat-band C / (eps/L_D): 1.00002
Excess over line, y=6: 0.02736, leading term 0.02727
Offset/kT Boltzmann: Poisson 1.0000, formula 1.0000
Offset/kT degenerate: Poisson 1.0754, formula 1.0754
Offset/kT part-ionized: Poisson 1.1433, formula 1.1433
Inputs: T 298.15 K, eps_r 9.0, N 1.00e+17 cm^-3
 C_H 20.0 uF/cm2, V_fb -0.400 V
 noise of C 0.5 %, points 21
kT/e 25.69 mV; Debye length 11.30 nm
Noisy data: V (V), C (uF/cm2), 1/C^2 (cm4/uF2)
  -0.20  0.19126  27.34
   0.05  0.12192  67.28
   0.30  0.09729  105.66
   0.55  0.08384  142.26
   0.80  0.07397  182.75
Fitted slope 156.44 cm4/(uF2 V)
Slope from atomic units 156.65 cm4/(uF2 V)
Fitted intercept -0.3739 V
Fitted N 1.0014e+17 +- 4.1e+14 cm^-3
Fitted V_fb -0.3996 +- 0.0017 V
Noise-free fit: N 1.0002e+17 cm^-3, V_fb -0.40012 V
Mean error without kT/e term 25.5 mV
Helmholtz shift of intercept -0.0160 mV
Rough: masses 0.28, 0.6 m_e; gap 3.3 eV
 donor depth 0.05 eV; N_c 3.68e+18 cm^-3
Degeneracy shift 0.123 mV
Ionized donors in bulk 77.3 %
Incomplete-ionization shift, donors following signal 0.78 mV
Largest bending 1.191 V
Equilibrium surface holes / N 9.7e-33
Largest surface field 0.217 MV/cm
Width eps/C_sc: 41.3 to 107.7 nm
Tunnelling exponent, parabolic barrier, lowest bending 53.2
Donor spacing (cube root of volume per donor) 21.5 nm
Coulomb energy at that spacing 7.4 meV
Surface states 1e+10 /(cm2 eV):
 fit over this range: N 1.044e+17 cm^-3, V_fb -0.406 V
Surface states 1e+11 /(cm2 eV):
 fit over this range: N 1.497e+17 cm^-3, V_fb -0.460 V
C too large by 10 % (area): N error 21.0 %
eps_r too large by 10 %: N error -9.1 %
no test failed
```
